# Frozen-core and PAW errors in the 2s–2p promotion energy of carbon: verification in Python

```python
# Spherical PAW for carbon (non-relativistic, spin-unpolarized LDA: Slater + VWN5), atomic units inside.
# Configuration 1s2 2s^(2-x) 2p^(2+x); the dataset is built at x=0; promotion energy dE = E(1)-E(0).
# Under test: (a) the PAW functional Et + E1 - Et1 equals the all-electron (AE) functional with frozen
# core when the pseudo orbital lies in the span of the pseudo partial waves inside RC; (b) the reference
# energy and levels are reproduced, no ghosts; (c) E_frozen - E_relaxed >= 0, quadratic in x, close to
# sum_n (2-f_n) g_n^2/(e_n-e_c), g_n=<n|H|1s>; (d) the PAW promotion energy is closer to
# frozen core with two partial waves per l than with one; further waves need not bring it closer.
# Symbols: u=r*R orbital, n=sum f u^2 radial density, K kinetic matrix, W weights, phi/phit AE/pseudo
# partial waves, wp = W*projector, dS,dT overlap/kinetic differences, g compensation shape, Q its charge.
import numpy as np
from numpy.polynomial.legendre import Legendre
from scipy.linalg import eigh, null_space, cho_factor, cho_solve
from scipy.constants import physical_constants as pc
from pyscf import gto, dft, scf
from pyscf.dft import libxc

HA = pc['Hartree energy in eV'][0]
BOHR = pc['Bohr radius'][0]*1e10
Z, XC = 6.0, 'LDA,VWN'
RC, RCORE, DE2 = 0.70/BOHR, 0.35/BOHR, 15.0/HA
EDGES = np.array([0, .15, .36, RCORE, .98, RC, 1.8, 2.5, 3.5, 5, 7, 10, 14, 19, 25.])
KC, KCORE = 5, 3

def xc(n, r):
    rho = np.ascontiguousarray(np.maximum(n, 0.0)/(4*np.pi*r**2))
    e, v = libxc.eval_xc(XC, rho, spin=0, deriv=1)[:2]
    return e*n, np.asarray(v[0]).ravel()

def anderson(F, x, wt, tol=1e-8, beta=0.4, m=8):
    X, R = [], []
    for _ in range(300):
        y, out = F(x)
        res = y-x
        if np.linalg.norm(wt*res) < tol:
            return out
        X, R = (X+[x])[-m:], (R+[res])[-m:]
        x = x+beta*res
        if len(X) > 1:
            dX, dR = np.diff(X, axis=0), np.diff(R, axis=0)
            x = x-np.linalg.lstsq((dR*wt).T, res*wt, rcond=1e-12)[0]@(dX+beta*dR)
    raise RuntimeError('SCF not converged')

class Grid:
    def __init__(s, n):
        P = Legendre.basis(n)
        x = np.concatenate(([-1.], np.sort(P.deriv().roots().real), [1.]))
        Px = P(x)
        w = 2/(n*(n+1)*Px**2)
        D = Px[:, None]/Px[None, :]/(x[:, None]-x[None, :]+np.eye(n+1))
        np.fill_diagonal(D, 0.0)
        np.fill_diagonal(D, -D.sum(1))
        ne = len(EDGES)-1
        M = ne*n+1
        r, W, K = np.zeros(M), np.zeros(M), np.zeros((M, M))
        for e in range(ne):
            if e == KC:
                s.Kin = K[1:KC*n+1, 1:KC*n+1].copy()
            h = EDGES[e+1]-EDGES[e]
            sl = slice(e*n, (e+1)*n+1)
            r[sl] = EDGES[e]+h*(x+1)/2
            W[sl] += w*h/2
            K[sl, sl] += (D.T*w)@D/h
        s.n, s.D, s.r, s.W, s.K = n, D, r[1:-1], W[1:-1], K[1:-1, 1:-1]
        s.N, s.ic, s.sw = M-2, KC*n-1, np.sqrt(W[1:-1])
        s.Kn = s.K/np.outer(s.sw, s.sw)
        s.cK, s.cD = cho_factor(2*s.K), cho_factor(2*s.K[:s.ic, :s.ic])
        s.wt = s.sw*np.exp(-0.7*s.r)
    def derivs(s, f, k, order):          # value and left derivatives at element edge k
        d, out = f[(k-1)*s.n-1:k*s.n], []
        for _ in range(order+1):
            out.append(d[-1])
            d = s.D@d*2/(EDGES[k]-EDGES[k-1])
        return np.array(out)
    def vH(s, n):
        return cho_solve(s.cK, s.W*n/s.r)/s.r+s.W@n/EDGES[-1]
    def vD(s, n):                        # sphere potential, zero at RC
        return cho_solve(s.cD, s.W[:s.ic]*n/s.r[:s.ic])/s.r[:s.ic]
    def kin(s, u, l):
        return u@s.K@u+0.5*l*(l+1)*s.W@(u/s.r)**2
    def ae_energy(s, uc, u, f):
        n = 2*uc**2+f[0]*u[0]**2+f[1]*u[1]**2
        vh = s.vH(n)
        ex, vx = xc(n, s.r)
        T = 2*s.kin(uc, 0)+f[0]*s.kin(u[0], 0)+f[1]*s.kin(u[1], 1)
        return T+s.W@(n*(0.5*vh-Z/s.r)+ex), vh+vx
    def ae(s, x, mode='relaxed', ref=None):
        f = (2-x, 2+x)
        v0 = 5*(1-np.exp(-1.5*s.r))/s.r if ref is None else ref['v']
        Qb = null_space((ref['uc']*s.sw)[None, :]) if mode == 'orth' else None
        def F(v):
            H = s.Kn+np.diag(v-Z/s.r)
            if mode == 'orth':
                e, U = eigh(Qb.T@H@Qb, subset_by_index=[0, 0])
                uc, us, ec, es = ref['uc'], Qb@U[:, 0]/s.sw, np.nan, e[0]
            else:
                e, U = eigh(H, subset_by_index=[0, 1])
                uc = U[:, 0]/s.sw if mode == 'relaxed' else ref['uc']
                us, ec, es = U[:, 1]/s.sw, e[0], e[1]
            ep, U = eigh(H+np.diag(1/s.r**2), subset_by_index=[0, 0])
            u = (us, U[:, 0]/s.sw)
            E, vo = s.ae_energy(uc, u, f)
            return vo, dict(E=E, v=v, uc=uc, u=u, ec=ec, e=(es, ep[0]), H=H, Qb=Qb)
        return anderson(F, v0, s.wt)

def match(pw, rc, d):                    # coefficients of r^pw matching value and derivatives d at rc
    M = [[np.prod([p-i for i in range(j)])*rc**float(p-j) for p in pw] for j in range(len(d))]
    return np.linalg.solve(np.array(M, float), d)

class PAW:
    def __init__(s, G, ref, m):
        s.G, s.m = G, m
        r, W, ic = G.r, G.W, G.ic
        ri, Wi = r[:ic+1], W[:ic+1]
        vae = ref['v']-Z/r
        a = match([0, 2], RC, G.derivs(vae, KC, 1))
        vt = vae.copy()
        vt[:ic] = a[0]+a[1]*r[:ic]**2
        s.a0 = a[0]
        s.nc = 2*ref['uc']**2
        c = match([0, 2, 4], RCORE, G.derivs(s.nc/r**2, KCORE, 2))
        j = KCORE*G.n-1
        s.nct = s.nc.copy()
        s.nct[:j] = r[:j]**2*(c[0]+c[1]*r[:j]**2+c[2]*r[:j]**4)
        s.Tc = 2*G.kin(ref['uc'], 0)
        s.g = np.zeros(G.N)
        s.g[:ic] = r[:ic]**2*(1-(r[:ic]/RC)**2)**3
        s.g /= W@s.g
        s.phi, s.phit, s.wp, s.dS, s.dT, s.B, s.uref = [], [], [], [], [], [], []
        for l in (0, 1):
            Kl = G.Kin+np.diag(Wi*0.5*l*(l+1)/ri**2)
            pw = [l+1+2*k for k in range(4)]
            phi, phit, wchi = [], [], []
            for k in range(m):
                eps = ref['e'][l]+k*DE2
                A = Kl+np.diag(Wi*(vae[:ic+1]-eps))
                if k == 0:
                    u = ref['u'][l][:ic+1].copy()
                else:
                    u = np.append(np.linalg.solve(A[:ic, :ic], -A[:ic, ic]), 1.0)
                    u /= np.sqrt(Wi@u**2)
                ck = match(pw, RC, G.derivs(u, KC, 3))
                ut = sum(cc*ri**p for cc, p in zip(ck, pw))
                ut[ic] = u[ic]
                phi.append(u); phit.append(ut)
                wchi.append(A@u-(Kl+np.diag(Wi*(vt[:ic+1]-eps)))@ut)
            phi, phit, wchi = np.array(phi), np.array(phit), np.array(wchi).T
            B = phit@wchi
            wp = np.zeros((G.N, m))
            wp[:ic+1] = wchi@np.linalg.inv(B)
            s.phi.append(phi); s.phit.append(phit); s.wp.append(wp); s.B.append(B)
            s.dS.append((phi*Wi)@phi.T-(phit*Wi)@phit.T)
            s.dT.append(phi@Kl@phi.T-phit@Kl@phit.T)
            s.uref.append(np.concatenate((phit[0], ref['u'][l][ic+1:])))
        s.vbar = np.zeros(G.N)
        s.vbar[:ic] = (vt-s.energy(s.uref, (2, 2))[1][:G.N])[:ic]
        s.z0 = s.energy(s.uref, (2, 2))[1]
    def energy(s, u, f):                 # total energy and packed (local potential, D_s, D_p)
        G = s.G
        ic, W = G.ic, G.W
        ri, Wi, vb_ = G.r[:ic], W[:ic], s.vbar[:ic]
        c = [s.wp[l].T@u[l] for l in (0, 1)]
        nt = f[0]*u[0]**2+f[1]*u[1]**2
        n1 = sum(f[l]*(c[l]@s.phi[l][:, :ic])**2 for l in (0, 1))
        nt1 = sum(f[l]*(c[l]@s.phit[l][:, :ic])**2 for l in (0, 1))
        s.Q = sum(f[l]*c[l]@s.dS[l]@c[l] for l in (0, 1))+W@(s.nc-s.nct)-Z
        bf = nt+s.nct+s.Q*s.g
        vh = G.vH(bf)
        ex, vx = xc(nt+s.nct, G.r)
        s.Et = f[0]*G.kin(u[0], 0)+f[1]*G.kin(u[1], 1)+W@(0.5*bf*vh+ex+s.vbar*nt)
        A, b = n1+s.nc[:ic], nt1+s.nct[:ic]+s.Q*s.g[:ic]
        vA, vb, vn = G.vD(A), G.vD(b), Z/RC-Z/ri
        (eA, xA), (eb, xb) = xc(A, ri), xc(nt1+s.nct[:ic], ri)
        s.E1 = (s.Tc+sum(f[l]*c[l]@s.dT[l]@c[l] for l in (0, 1))-Z**2/(2*RC)
                + Wi@(A*(0.5*vA+vn)-0.5*b*vb+eA-eb-vb_*nt1))
        shift = Wi@(s.g[:ic]*(vh[:ic]-vb))
        z = [vh+vx+s.vbar]
        for l in (0, 1):
            p, pt = s.phi[l][:, :ic], s.phit[l][:, :ic]
            z.append((s.dT[l]+(p*Wi*(vA+vn+xA))@p.T-(pt*Wi*(vb+xb+vb_))@pt.T+s.dS[l]*shift).ravel())
        return s.Et+s.E1, np.concatenate(z)
    def HS(s, z, l):
        G, mm = s.G, s.m**2
        P = s.wp[l]/G.sw[:, None]
        D = z[G.N+l*mm:G.N+(l+1)*mm].reshape(s.m, s.m)
        return (G.Kn+np.diag(z[:G.N]+0.5*l*(l+1)/G.r**2)+P@D@P.T, np.eye(G.N)+P@s.dS[l]@P.T)
    def solve(s, x, z=None):
        def F(z):
            sol = [eigh(*s.HS(z, l), subset_by_index=[0, 0]) for l in (0, 1)]
            u = [q[1][:, 0]/s.G.sw for q in sol]
            E, zo = s.energy(u, (2-x, 2+x))
            return zo, dict(E=E, z=z, u=u, e=[q[0][0] for q in sol], Et=s.Et, E1=s.E1, Q=s.Q)
        return anderson(F, s.z0 if z is None else z, np.append(s.G.wt, np.ones(2*s.m**2)))
    def to_ae(s, u, l):
        out = u.copy()
        out[:s.G.ic+1] += (s.wp[l].T@u)@(s.phi[l]-s.phit[l])
        return out

G = Grid(10)
r, W, ic = G.r, G.W, G.ic
print(f'r_c = {RC*BOHR:.2f} A, r_core = {RCORE*BOHR:.2f} A, box = {EDGES[-1]*BOHR:.2f} A')
print(f'second partial wave offset = {DE2*HA:.1f} eV, grid nodes = {G.N}')
ref = G.ae(0.0)
rel = G.ae(1.0, ref=ref)
dE_rel = rel['E']-ref['E']
print(f"AE x=0: E = {ref['E']*HA:.5f} eV")
print(f"AE x=0: 1s,2s,2p = {ref['ec']*HA:.4f} {ref['e'][0]*HA:.5f} {ref['e'][1]*HA:.5f} eV")
print(f"AE x=1: E = {rel['E']*HA:.5f} eV")
print(f"AE x=1: 1s,2s,2p = {rel['ec']*HA:.4f} {rel['e'][0]*HA:.5f} {rel['e'][1]*HA:.5f} eV")
G2 = Grid(13)
ref2 = G2.ae(0.0)
gE, gd = ref2['E']-ref['E'], G2.ae(1.0, ref=ref2)['E']-ref2['E']-dE_rel
print(f'degree 10 -> 13: change of E(0), dE = {gE*HA:.1e} {gd*HA:.1e} eV')
assert abs(gE) < 1e-7 and abs(gd) < 1e-7

scf.hf.MUTE_CHKFILE = True
bas = [[0, [0.03*2.0**k, 1.0]] for k in range(26)]+[[1, [0.02*2.0**k, 1.0]] for k in range(16)]
mf = dft.RKS(gto.M(atom='C 0 0 0', basis={'C': bas}, verbose=0))
mf.xc, mf.chkfile, mf.conv_tol, mf.small_rho_cutoff = XC, None, 1e-9, 0.0
mf.grids.atom_grid, mf.grids.prune = (200, 26), None
Eg = []
for x in (0.0, 1.0):
    def get_occ(mo_energy=None, mo_coeff=None, x=x):
        o = np.zeros(len(mo_energy))
        o[:5] = [2, 2-x]+[(2+x)/3]*3
        return o
    mf.get_occ = get_occ
    Eg.append(mf.kernel())
print(f'Gaussian basis: E(0) = {Eg[0]*HA:.4f} eV, dE = {(Eg[1]-Eg[0])*HA:.5f} eV')
assert abs(Eg[0]-ref['E']) < 5e-5 and abs(Eg[1]-Eg[0]-dE_rel) < 2e-5   # basis-set limited

fc, nv = G.ae(1.0, 'orth', ref), G.ae(1.0, 'naive', ref)
dE_fc, err_fc = fc['E']-ref['E'], fc['E']-rel['E']
cn = ref['uc']*G.sw
en, V = eigh(fc['Qb'].T@fc['H']@fc['Qb'])
gn, ecore = V.T@(fc['Qb'].T@(fc['H']@cn)), cn@fc['H']@cn
fn = np.zeros(len(en)); fn[0] = 1.0
est, est_nv = np.sum((2-fn)*gn**2/(en-ecore)), fn[0]*gn[0]**2/(en[0]-ecore)
small = [G.ae(x, 'orth', ref)['E']-G.ae(x, ref=ref)['E'] for x in (0.1, 0.2)]
print(f"FC x=1: E = {fc['E']*HA:.5f} eV; 2s,2p = {fc['e'][0]*HA:.5f} {fc['e'][1]*HA:.5f} eV")
print(f'FC x=1: <1s|H|1s> = {ecore*HA:.4f} eV, |g_2s| = {abs(gn[0])*HA:.4f} eV')
print(f'FC - relaxed, x=1: {err_fc*HA*1e3:.4f} meV; second-order estimate {est*HA*1e3:.4f} meV')
print(f'FC - relaxed, x=0.1, 0.2: {small[0]*HA*1e3:.5f} {small[1]*HA*1e3:.5f} meV')
print(f'ratio of these = {small[1]/small[0]:.3f}')
print(f"non-orthogonal FC - FC: {(nv['E']-fc['E'])*HA*1e3:.4f} meV; estimate {est_nv*HA*1e3:.4f} meV")
print(f"non-orthogonal FC: |<1s|2s>| = {abs(W@(ref['uc']*nv['u'][0])):.2e}")
assert err_fc > 0 and min(small) > 0 and abs(small[1]/small[0]-4) < 0.4
assert abs(err_fc/est-1) < 0.3 and abs((nv['E']-fc['E'])/est_nv-1) < 0.3   # kernel neglected

res = {}
for m in (1, 2):
    P = PAW(G, ref, m)
    p1 = P.solve(1.0)
    p0 = P.solve(0.0, p1['z'])
    res[m] = (P, p0, p1)
    de = max(abs(p0['e'][l]-ref['e'][l]) for l in (0, 1))
    print(f"PAW{m} x=0: E - E_AE = {(p0['E']-ref['E'])*HA:.1e} eV, max level error = {de*HA:.1e} eV")
    print(f"PAW{m} x=1: E = {p1['E']*HA:.5f} eV; 2s,2p = {p1['e'][0]*HA:.5f} {p1['e'][1]*HA:.5f} eV")
    print(f"PAW{m} x=1: |<1s|T 2s~>| = {abs(W@(ref['uc']*P.to_ae(p1['u'][0], 0))):.2e}")
    assert abs(p0['E']-ref['E']) < 1e-7 and de < 1e-6
P, p0, p1 = res[2]
print(f'dataset: vt(0) = {P.a0*HA:.3f} eV, vbar(first node) = {P.vbar[0]*HA:.3f} eV')
print(f'dataset: T_core = {P.Tc*HA:.4f} eV, pseudo core charge = {W@P.nct:.5f} e')
for l, nm in ((0, 's'), (1, 'p')):
    d, B = P.dS[l], P.B[l]*HA
    print(f'{nm}: dS11,12,22 = {d[0,0]:.5f} {d[0,1]:.5f} {d[1,1]:.5f}')
    print(f'{nm}: B11,12,21,22 = {B[0,0]:.3f} {B[0,1]:.3f} {B[1,0]:.3f} {B[1,1]:.3f} eV')
    H, S = P.HS(p0['z'], l)
    ea = eigh(ref['H']+np.diag(0.5*l*(l+1)/r**2), eigvals_only=True)[1-l:]
    ea = ea[ea < 0.4]
    dev, smin = np.max(abs(eigh(H, S, eigvals_only=True)[:len(ea)]-ea)), eigh(S, eigvals_only=True)[0]
    print(f'{nm}: {len(ea)} levels below {0.4*HA:.1f} eV, max dev {dev*HA*1e3:.3f} meV, min eig S {smin:.3f}')
    assert dev < 2e-3 and smin > 0
for nm, p in (('x=0', p0), ('x=1', p1)):
    print(f"PAW2 {nm}: Et = {p['Et']*HA:.5f} eV, E1-Et1 = {p['E1']*HA:.5f} eV, Q = {p['Q']:.5f}")

f = (1.3, 2.6)
ut, ua, uo = [], [], []
for l in (0, 1):
    q = P.phi[l][1, ic]/P.phi[l][0, ic]
    a, b = ref['u'][l].copy(), P.uref[l].copy()
    a[:ic+1] += 0.3*(P.phi[l][1]-q*P.phi[l][0])
    b[:ic+1] += 0.3*(P.phit[l][1]-q*P.phit[l][0])
    ua.append(a); ut.append(b)
    uo.append(b+0.3*r**(l+1)*np.maximum(1-(r/RC)**2, 0)**2)
d_in = P.energy(ut, f)[0]-G.ae_energy(ref['uc'], ua, f)[0]
d_out = P.energy(uo, f)[0]-G.ae_energy(ref['uc'], [P.to_ae(uo[l], l) for l in (0, 1)], f)[0]
print(f'trial orbitals, PAW - AE functional: in span {d_in*HA:.1e} eV, outside {d_out*HA:.2e} eV')
assert abs(d_in) < 1e-8 and abs(d_out) > 1e-6
zt, h = P.energy(uo, f)[1], 1e-4
for l in (0, 1):
    d = r**(l+1)*np.exp(-1.5*r)
    Epm = [P.energy([uo[k]+(sg*h*d if k == l else 0) for k in (0, 1)], f)[0] for sg in (1, -1)]
    fd, an = (Epm[0]-Epm[1])/(2*h), 2*f[l]*(d*G.sw)@P.HS(zt, l)[0]@(uo[l]*G.sw)
    print(f'gradient l={l}: finite difference {fd*HA:.6f} eV, 2f<d|H|u> {an*HA:.6f} eV')
    assert abs(fd-an) < 2e-6*max(1, abs(an))
xg, wg = np.polynomial.legendre.leggauss(4)
gaps = [np.diff(P.solve(0.5*(t+1))['e'])[0] for t in xg]
janak, dE2 = 0.5*wg@np.array(gaps), p1['E']-p0['E']
print(f'PAW2 Janak integral = {janak*HA:.6f} eV')
assert abs(janak-dE2) < 1e-6

dE1 = res[1][2]['E']-res[1][1]['E']
for nm, v in (('relaxed AE', dE_rel), ('frozen core', dE_fc), ('PAW1', dE1), ('PAW2', dE2)):
    print(f'promotion energy {nm}: {v*HA:.6f} eV = {v:.7f} Ha')
print(f'PAW1 - FC = {(dE1-dE_fc)*HA*1e3:.4f} meV, PAW2 - FC = {(dE2-dE_fc)*HA*1e3:.4f} meV')
print(f'PAW1 - AE = {(dE1-dE_rel)*HA*1e3:.4f} meV, PAW2 - AE = {(dE2-dE_rel)*HA*1e3:.4f} meV')
assert abs(dE2-dE_fc) < abs(dE1-dE_fc) and abs(dE2-dE_fc)*HA < 0.010
print('checks complete')
```

Printed output:

```
r_c = 0.70 A, r_core = 0.35 A, box = 13.23 A
second partial wave offset = 15.0 eV, grid nodes = 139
AE x=0: E = -1018.40650 eV
AE x=0: 1s,2s,2p = -270.6912 -13.62926 -5.42012 eV
AE x=1: E = -1010.17976 eV
AE x=1: 1s,2s,2p = -271.5216 -14.06652 -5.82259 eV
degree 10 -> 13: change of E(0), dE = -1.8e-10 1.1e-11 eV
Gaussian basis: E(0) = -1018.4065 eV, dE = 8.22674 eV
FC x=1: E = -1010.17932 eV; 2s,2p = -14.06745 -5.82261 eV
FC x=1: <1s|H|1s> = -271.5698 eV, |g_2s| = 0.0752 eV
FC - relaxed, x=1: 0.4359 meV; second-order estimate 0.4738 meV
FC - relaxed, x=0.1, 0.2: 0.00410 0.01650 meV
ratio of these = 4.028
non-orthogonal FC - FC: 0.0221 meV; estimate 0.0219 meV
non-orthogonal FC: |<1s|2s>| = 2.94e-04
PAW1 x=0: E - E_AE = -5.8e-11 eV, max level error = 4.4e-08 eV
PAW1 x=1: E = -1010.17915 eV; 2s,2p = -14.07144 -5.82630 eV
PAW1 x=1: |<1s|T 2s~>| = 2.85e-05
PAW2 x=0: E - E_AE = -5.7e-11 eV, max level error = 1.6e-08 eV
PAW2 x=1: E = -1010.17932 eV; 2s,2p = -14.06747 -5.82262 eV
PAW2 x=1: |<1s|T 2s~>| = 9.39e-05
dataset: vt(0) = -60.911 eV, vbar(first node) = 76.418 eV
dataset: T_core = 855.1656 eV, pseudo core charge = 0.42986 e
s: dS11,12,22 = -0.06412 -0.11585 -0.20901
s: B11,12,21,22 = 4.393 9.198 7.461 15.628 eV
s: 7 levels below 10.9 eV, max dev 0.002 meV, min eig S 0.387
p: dS11,12,22 = 0.06249 0.11947 0.22759
p: B11,12,21,22 = -8.058 -15.207 -13.415 -25.285 eV
p: 7 levels below 10.9 eV, max dev 0.000 meV, min eig S 0.960
PAW2 x=0: Et = 143.02191 eV, E1-Et1 = -1161.42841 eV, Q = -4.43313
PAW2 x=1: Et = 156.53379 eV, E1-Et1 = -1166.71311 eV, Q = -4.30397
trial orbitals, PAW - AE functional: in span -6.5e-11 eV, outside 4.71e-02 eV
gradient l=0: finite difference 1.053827 eV, 2f<d|H|u> 1.053827 eV
gradient l=1: finite difference 11.277354 eV, 2f<d|H|u> 11.277354 eV
PAW2 Janak integral = 8.227181 eV
promotion energy relaxed AE: 8.226738 eV = 0.3023270 Ha
promotion energy frozen core: 8.227174 eV = 0.3023431 Ha
promotion energy PAW1: 8.227347 eV = 0.3023494 Ha
promotion energy PAW2: 8.227181 eV = 0.3023433 Ha
PAW1 - FC = 0.1728 meV, PAW2 - FC = 0.0068 meV
PAW1 - AE = 0.6087 meV, PAW2 - AE = 0.4426 meV
checks complete
```
